# Standard and contrastandard sets and the invariant metric

## 1. Conventions

Angular momenta are in units of $\hbar$. The rank $k$ is an integer or a half-integer. The indices $p,q,r$ run through $k,k-1,\dots,-k$, in this order in every matrix, so $k-q$ and $p-q$ are integers. An upper $p$, $q$ or $r$ is an index, not a power. Phases are those of Condon and Shortley:

$$J_z|kq\rangle=q|kq\rangle,\qquad J_\pm|kq\rangle=\sqrt{k(k+1)-q(q\pm1)}\,|k,q\pm1\rangle ,\tag{1}$$

with $J_\pm=J_x\pm iJ_y$. A rotation with Euler angles $\alpha,\beta,\gamma$ has the unitary matrix

$$D^k_{pq}=\langle kp|\hat R|kq\rangle,\qquad \hat R=e^{-i\alpha J_z}e^{-i\beta J_y}e^{-i\gamma J_z}.\tag{2}$$

A prime marks components referred to the rotated axes. A set $U_q$ is **standard**, and a set $W^q$ is **contrastandard**, if

$$U'_q=\sum_p U_p\,D^k_{pq},\qquad W'^{\,q}=\sum_p W^p\,D^{k*}_{pq}.\tag{3}$$

The kets $|kq\rangle$, the spherical harmonics $Y_{kq}$ and the components of an irreducible tensor operator, with $U'_q=\hat RU_q\hat R^{-1}$, are standard sets. Unitarity makes the two laws contragredient. For a standard set $T_q$,

$$\sum_qT'_qW'^{\,q}=\sum_{p,r}T_pW^r\sum_qD^k_{pq}D^{k*}_{rq}=\sum_pT_pW^p .\tag{4}$$

The order of the factors is kept, so (4) holds for operators too. To form an invariant from two standard sets, one of them must therefore be converted into a contrastandard set.

## 2. The smallest case: two components

For $k=\tfrac12$ write $\pm$ for $q=\pm\tfrac12$. Equation (2) gives

$$D^{1/2}=\begin{pmatrix}u&-v^*\\ v&u^*\end{pmatrix},\qquad u=e^{-i(\alpha+\gamma)/2}\cos\frac\beta2,\quad v=e^{i(\alpha-\gamma)/2}\sin\frac\beta2 .$$

A standard set transforms as

$$U'_+=uU_++vU_-,\qquad U'_-=-v^*U_++u^*U_- .$$

Define $U^+=U_-$ and $U^-=-U_+$. Substitution gives

$$U'^{\,+}=u^*U^++v^*U^-,\qquad U'^{\,-}=-vU^++uU^- .$$

Every coefficient has been replaced by its complex conjugate, so the new set is contrastandard. The contraction is

$$\sum_qT_qU^q=T_+U_--T_-U_+ .$$

A rotation multiplies it by $\det D^{1/2}=|u|^2+|v|^2=1$. Its coefficient matrix is antisymmetric, and it vanishes for $T=U$ if the components commute. With the kets of two spins $\tfrac12$ for $T$ and $U$, it is $\sqrt2$ times the singlet state.

## 3. General rank

Define the **metric** $g$ and the raising of an index by

$$g^{qr}=(-1)^{k-q}\delta_{r,-q},\qquad U^q=\sum_rg^{qr}U_r=(-1)^{k-q}U_{-q}.\tag{5}$$

For $k=\tfrac12$ this is the rule of Section 2. The matrix $g$ is real, with one entry $\pm1$ in each row and column, so $g^{-1}=g^T$.

**Conjugation.** For any matrix $M$,

$$(gMg^T)_{pq}=(-1)^{p-q}M_{-p,-q}.$$

Applied to (1), this gives $gJ_zg^T=-J_z$ and $gJ_\pm g^T=-J_\mp$. The matrices $J_x$ and $J_z$ are real and $J_y$ is imaginary, hence

$$gJ_\mu g^T=-J_\mu^*,\qquad \mu=x,y,z.\tag{6}$$

Each exponential in (2) is thus turned into its complex conjugate:

$$gD^kg^T=D^{k*},\qquad\text{that is,}\qquad D^{k*}_{pq}=(-1)^{p-q}D^k_{-p,-q}.\tag{7}$$

**Contragredience.** Use (3), rename the summation index $p\to-p$, and insert (7):

$$U'^{\,q}=(-1)^{k-q}\sum_pU_{-p}D^k_{-p,-q}=\sum_p(-1)^{k-p}U_{-p}D^{k*}_{pq}=\sum_pU^pD^{k*}_{pq}.$$

So $U^q$ is contrastandard, and by (4)

$$\boxed{\;\sum_qT_qU^q=\sum_q(-1)^{k-q}\,T_qU_{-q}\quad\text{is invariant.}\;}\tag{8}$$

In matrix form this reads $D^kg\,(D^k)^T=g$.

**Uniqueness.** Let $\sum T_pM_{pq}U_q$ be invariant for all standard sets of rank $k$. Infinitesimal rotations require $J_\mu M+MJ_\mu^T=0$. The $J_z$ equation is $(p+q)M_{pq}=0$, so $M$ is antidiagonal. The $(p,1-p)$ element of the $J_+$ equation is

$$\sqrt{k(k+1)-p(p-1)}\;\bigl(M_{p-1,1-p}+M_{p,-p}\bigr)=0 .$$

The root is nonzero for $p>-k$, so successive antidiagonal entries are equal and opposite. Hence $M$ is a multiple of $g$.

**Symmetry.** Since $g^{-q,q}=(-1)^{k+q}=(-1)^{2q}g^{q,-q}$ and $(-1)^{2q}=(-1)^{2k}$,

$$g^T=(-1)^{2k}g,\qquad g^2=(-1)^{2k}\,\mathbb 1 .\tag{9}$$

The metric is symmetric for integer $k$ and antisymmetric for half-integer $k$. By uniqueness, no other choice of invariant bilinear form changes this. The inverse of (5) and the exchange of index positions are

$$U_q=(-1)^{k+q}U^{-q},\qquad \sum_qT^qU_q=(-1)^{2k}\sum_qT_qU^q .$$

## 4. Multipole moments and field derivatives

For a vector $\mathbf b$ and a symmetric traceless tensor $S_{\mu\nu}$ define

$$b_0=b_z,\qquad b_{\pm1}=\mp\frac{b_x\pm ib_y}{\sqrt2},$$

$$S_0=\sqrt{\tfrac32}\,S_{zz},\qquad S_{\pm1}=\mp(S_{xz}\pm iS_{yz}),\qquad S_{\pm2}=\tfrac12(S_{xx}-S_{yy})\pm iS_{xy}.\tag{10}$$

For a unit vector $\mathbf n$, the choice $\mathbf b=\mathbf n$ gives $\sqrt{4\pi/3}\,Y_{1q}(\mathbf n)$, and $S_{\mu\nu}=n_\mu n_\nu-\tfrac13\delta_{\mu\nu}$ gives $\sqrt{8\pi/15}\,Y_{2q}(\mathbf n)$. Such vectors and tensors span their spaces, so both sets are standard. For real Cartesian components, (5) becomes $U^q=(-1)^kU_q^*$.

Put a charge density $\rho$ at the origin, in a potential $\phi$ whose sources lie outside it. The field is $\mathbf F=-\nabla\phi$ and the field-gradient tensor is $V_{\mu\nu}=\partial_\mu\partial_\nu\phi$, both taken at the origin. Laplace's equation makes $V_{\mu\nu}$ traceless. The moments are

$$P_\mu=\int\rho\,x_\mu\,d^3x,\qquad Q_{\mu\nu}=\int\rho\,(3x_\mu x_\nu-|\mathbf x|^2\delta_{\mu\nu})\,d^3x .$$

Multiplying out the spherical components gives

$$\sum_qP_qF^q=-\mathbf P\cdot\mathbf F,\qquad \sum_qQ_qV^q=\sum_{\mu\nu}Q_{\mu\nu}V_{\mu\nu}.$$

The minus sign at rank 1 is the factor $(-1)^k$ in (5). Through second order in the Taylor series of $\phi$, the energy is a sum of contractions (8):

$$\int\rho\,\phi\,d^3x=\phi(0)\int\rho\,d^3x+\sum_qP_qF^q+\frac16\sum_qQ_qV^q .\tag{11}$$

## 5. An ion site in NaCl

The model has these premises.

- The ions are point charges fixed on the rock-salt lattice. The origin is a cation site, and $x,y,z$ are the cube axes.
- Two neighbouring cation sites each carry an assumed excess charge $+e$. They lie at the distance $d=a/\sqrt2$, where $a$ is the lattice constant, along $\mathbf n_1=(1,0,1)/\sqrt2$ and $\mathbf n_2=(0,1,1)/\sqrt2$.
- The excess charges act at the origin through Coulomb potentials divided by the static dielectric constant $\varepsilon$.

The perfect lattice, summed in shells about the site, gives no gradient. In each shell the twofold axes remove the off-diagonal elements, a threefold axis makes the diagonal elements equal, and the trace is zero. The two excess charges give

$$V_{\mu\nu}=A\sum_{s=1}^2(3n_{s\mu}n_{s\nu}-\delta_{\mu\nu}),\qquad A=\frac{e}{4\pi\varepsilon_0\varepsilon d^3},$$

$$(V_{\mu\nu})=\frac A2\begin{pmatrix}-1&0&3\\0&-1&3\\3&3&2\end{pmatrix}.$$

The principal axes $x',y',z'$ lie along $(1,-1,0)$, $(1,1,-1)$ and $(1,1,2)$, with eigenvalues $-\tfrac12$, $-2$ and $\tfrac52$ in units of $A$. They are reached from the cube axes by $\alpha=\pi/4$, $\cos\beta=\sqrt{2/3}$, $\gamma=-\pi/2$. Equations (10) and (5) give the spherical components in both frames.

| $q$ | $V_q/A$, cube axes | $V^q/A$, cube axes | $V'_q/A=V'^{\,q}/A$, principal axes |
|---|---|---|---|
| $2$ | $0$ | $0$ | $\tfrac34$ |
| $1$ | $-\tfrac32(1+i)$ | $-\tfrac32(1-i)$ | $0$ |
| $0$ | $\sqrt{3/2}$ | $\sqrt{3/2}$ | $\tfrac52\sqrt{3/2}$ |
| $-1$ | $\tfrac32(1-i)$ | $\tfrac32(1+i)$ | $0$ |
| $-2$ | $0$ | $0$ | $\tfrac34$ |

The last column also follows from (3), by applying $D^2$ to $V_q$ or $D^{2*}$ to $V^q$. Three bilinear sums can now be compared.

| Sum | Cube axes | Principal axes |
|---|---|---|
| $\sum_qV_qV_q$ | $\tfrac32A^2$ | $\tfrac{21}{2}A^2$ |
| $\sum_qV_qV_{-q}$ | $-\tfrac{15}{2}A^2$ | $\tfrac{21}{2}A^2$ |
| $\sum_qV_qV^q$ | $\tfrac{21}{2}A^2$ | $\tfrac{21}{2}A^2$ |

The first two depend on the frame: both the reversal of $q$ and the alternating sign are needed. The third equals the sum of the squared eigenvalues, $(\tfrac14+4+\tfrac{25}4)A^2$.

The compiled values for NaCl at 300 K are $a$ = 5.64 Å (Wikipedia) and $\varepsilon$ = 5.895 (Andeen 1970). They give $d$ = 3.99 Å and, for the model, $A$ = 3.85 × 10¹⁸ V/m². The invariant magnitude $(\sum_qV_qV^q)^{1/2}$ is 1.25 × 10¹⁹ V/m².

## 6. Three and four levels

Place at the origin a model nucleus of spin $j$ and definite parity, with no magnetic field. Parity removes the dipole term of (11), and the monopole term is a constant. Within the multiplet the Wigner–Eckart theorem gives

$$Q_{\mu\nu}=\frac{eQ}{j(2j-1)}\Bigl[\tfrac32\{J_\mu,J_\nu\}-j(j+1)\delta_{\mu\nu}\Bigr],$$

where the braces denote the anticommutator and $eQ$ is the expectation value of $Q_{zz}$ in the state $|jj\rangle$. The square bracket vanishes for $j=\tfrac12$. The smallest integer and half-integer spins with a quadrupole coupling are therefore $1$ and $\tfrac32$.

In units of $eQ/[j(2j-1)]$, (10) gives

$$Q_0=\sqrt{\tfrac32}\,[3J_z^2-j(j+1)],\qquad Q_{\pm1}=\mp\tfrac32\{J_z,J_\pm\},\qquad Q_{\pm2}=\tfrac32J_\pm^2 .$$

Set $\Delta=eQA$. In the cube axes $H=\tfrac16\sum_qQ_qV^q$ is

$$H=\frac{\Delta}{j(2j-1)}\Bigl[\tfrac14\bigl(3J_z^2-j(j+1)\bigr)+\tfrac38(1-i)\{J_z,J_+\}+\tfrac38(1+i)\{J_z,J_-\}\Bigr].\tag{12}$$

By (8) the same operator, written with spin components along the principal axes, is

$$H=\frac{\Delta}{j(2j-1)}\Bigl[\tfrac58\bigl(3J_z'^{\,2}-j(j+1)\bigr)+\tfrac3{16}\bigl(J_+'^{\,2}+J_-'^{\,2}\bigr)\Bigr].\tag{13}$$

**The metric of the states.** The rank-2 metric builds $H$, and the rank-$j$ metric acts on its eigenvectors. Since $H$ is quadratic in the $J_\mu$ with real coefficients, (6) gives $gHg^T=H^*$. With (9) this becomes $Hg=gH^*$. If the column $\psi$ is an eigenvector, then

$$\tilde\psi=g\psi^*$$

is an eigenvector with the same energy and norm. Their overlap is

$$\psi^\dagger\tilde\psi=(\psi^Tg\,\psi)^* .\tag{14}$$

For antisymmetric $g$ it vanishes, so each level of a half-integer spin is at least twofold degenerate. This is Kramers' theorem for $H$.

**Spin 1.** With $w=e^{-i\pi/4}$, (12) is

$$H=\frac\Delta4\begin{pmatrix}1&3w&0\\3w^*&-2&-3w\\0&-3w^*&1\end{pmatrix},\qquad g=\begin{pmatrix}0&0&1\\0&-1&0\\1&0&0\end{pmatrix}.$$

For $E=\lambda\Delta/4$ the secular equation is $(\lambda-4)(\lambda-1)(\lambda+5)=0$.

| $E$ | $\psi^T$ | $\psi^Tg\,\psi$ |
|---|---|---|
| $\Delta$ | $(w,\,1,\,-w^*)/\sqrt3$ | $-1$ |
| $\tfrac14\Delta$ | $(w,\,0,\,w^*)/\sqrt2$ | $1$ |
| $-\tfrac54\Delta$ | $(w,\,-2,\,-w^*)/\sqrt6$ | $-1$ |

Each overlap (14) has modulus one, so $\tilde\psi=\pm\psi$ and no second state arises. In the principal axes, (13) gives $-\tfrac54\Delta$ for $q=0$ and $(\tfrac58\pm\tfrac38)\Delta$ for the pair $q=\pm1$. These are the same three levels.

**Spin 3/2.** Now (12) is

$$H=\frac\Delta4\begin{pmatrix}1&\sqrt6\,w&0&0\\ \sqrt6\,w^*&-1&0&0\\0&0&-1&-\sqrt6\,w\\0&0&-\sqrt6\,w^*&1\end{pmatrix},\qquad g=\begin{pmatrix}0&0&0&1\\0&0&-1&0\\0&1&0&0\\-1&0&0&0\end{pmatrix}.$$

Both blocks give $\lambda^2=7$. For either root, the unnormalised eigenvectors are

$$\psi^T=(\sqrt6\,w,\ \lambda-1,\ 0,\ 0),\qquad \tilde\psi^T=(0,\ 0,\ \lambda-1,\ -\sqrt6\,w^*).$$

The metric carries one block into the other, and the partners are orthogonal. In the principal axes, (13) splits into two blocks with diagonal elements $\pm\tfrac58\Delta$ and off-diagonal element $\tfrac{\sqrt3}8\Delta$. Again $E=\pm\tfrac{\sqrt7}4\Delta$.

For an arbitrary gradient, squaring the four-level matrix $\tfrac16\sum_qQ_qV^q$ gives

$$H^2=\frac{(eQ)^2}{24}\Bigl(\sum_qV_qV^q\Bigr)\mathbb 1 .\tag{15}$$

The splitting of the two doublets thus measures the invariant (8) of the gradient with itself. Inserting $\tfrac{21}{2}A^2$ returns $E^2=\tfrac7{16}\Delta^2$.

**Numbers.** For both spins take an assumed quadrupole moment $Q$ = 1.0 × 10⁻²⁹ m². Then $\Delta/h$ = 9.31 kHz, and the model has these levels.

| $j$ | $E/\Delta$ | $E/h$ (kHz) | Degeneracy |
|---|---|---|---|
| $1$ | $1$ | 9.31 | 1 |
| $1$ | $\tfrac14$ | 2.33 | 1 |
| $1$ | $-\tfrac54$ | −11.6 | 1 |
| $\tfrac32$ | $\tfrac{\sqrt7}4$ | 6.16 | 2 |
| $\tfrac32$ | $-\tfrac{\sqrt7}4$ | −6.16 | 2 |

The doublets are 12.3 kHz apart.

## 7. Comparison with the general statement

Equations (7)–(9) rest on the conventions (1)–(3) and hold for every rank. The level schemes rest in addition on the point-charge premises, the expansion (11) and the restriction to one spin multiplet.

| $k$ | Symmetry from (9) | Result in the model |
|---|---|---|
| $\tfrac12$ | $g^T=-g$ | The invariant is the determinant $T_+U_--T_-U_+$. |
| $1$ | $g^T=g$ | The invariant is $-\mathbf P\cdot\mathbf F$; each of the three spin-1 eigenstates is its own partner. |
| $\tfrac32$ | $g^T=-g$ | $\psi^Tg\,\psi=0$, and the four states form two doublets. |
| $2$ | $g^T=g$ | $\sum_qV_qV^q=\tfrac{21}{2}A^2$ in both frames, and (12) and (13) have the same spectrum. |